# The Best Series Load for Reading a Two-State Magnetic Junction

## What a badly chosen load costs

A magnetic tunnel junction stores one bit as a resistance. Suppose that its two values are 5.093 and 12.732 kΩ, and that it is read through a series resistor from a 200 mV supply. With a load of about 80 kΩ, most of the supply voltage falls across the load in both states. With about 0.8 kΩ, most of it falls across the junction in both states. Either way the two outputs differ by only about 15 mV, although the same junction and supply can give 45 mV. The resistance contrast is there, but the circuit fails to turn it into voltage.

Between these extremes lies a best load. It is the geometric mean of the two state resistances, provided that the conditions below hold.

## Circuit and assumptions

The junction has resistance $R_P$ when its two magnetic layers are parallel and $R_{AP}$ when they are antiparallel, with $0<R_P<R_{AP}$. It is in series with a load $R_L>0$ across a supply $V_s>0$. The output is the voltage across the junction. We assume that:

- the supply voltage is fixed and has no internal resistance;
- the load has the same resistance in both states;
- each state resistance is independent of voltage;
- the amplifier at the output draws no current.

The circuit algebra contains no physical constants, so it has the same form in atomic units as in volts and ohms.

For a junction resistance $R$, the same current $I$ flows through both elements, so $V_s=I(R+R_L)$. The junction voltage is therefore

$$V_J=IR=V_s\frac{R}{R+R_L}.$$

The swing is $\Delta V=V_{AP}-V_P$, where the subscripts name the state. It is positive, because $V_J$ rises with $R$. Reading across the load instead gives $V_s-V_J$, whose swing has the same size and the opposite sign.

## The swing as a function of the load

Subtract the two outputs and use a common denominator:

$$\Delta V=V_s\,\frac{R_{AP}(R_P+R_L)-R_P(R_{AP}+R_L)}{(R_P+R_L)(R_{AP}+R_L)}.$$

The products $R_{AP}R_P$ cancel in the numerator, which leaves

$$\Delta V=V_s\,\frac{R_L(R_{AP}-R_P)}{(R_P+R_L)(R_{AP}+R_L)}.$$

For $R_L\ll R_P$ this becomes $V_sR_L(R_{AP}-R_P)/(R_PR_{AP})$, which vanishes with the load. For $R_L\gg R_{AP}$ it becomes $V_s(R_{AP}-R_P)/R_L$, which vanishes as the load grows. These are the two failures described at the start.

## Proof of the maximum

Define the geometric mean $R_0=\sqrt{R_PR_{AP}}$. Expanding the denominator gives

$$(R_P+R_L)(R_{AP}+R_L)=R_0^2+R_L(R_P+R_{AP})+R_L^2.$$

Divide numerator and denominator by $R_L$:

$$\Delta V=V_s\,\frac{R_{AP}-R_P}{R_P+R_{AP}+R_L+R_0^2/R_L}.$$

The load now appears in the denominator alone, and the numerator is positive. The swing is therefore largest when $R_L+R_0^2/R_L$ is smallest. Completing a square gives

$$R_L+\frac{R_0^2}{R_L}=2R_0+\left(\sqrt{R_L}-\frac{R_0}{\sqrt{R_L}}\right)^2 .$$

The square is never negative, and it vanishes only when $R_L=R_0$. Hence

$$R_L=\sqrt{R_PR_{AP}}$$

is the unique maximum over all positive loads. No derivative was needed, so there is no separate question of whether a stationary point is a maximum or merely a local one.

At this load the denominator is $R_P+R_{AP}+2R_0=(\sqrt{R_{AP}}+\sqrt{R_P})^2$. The numerator factors as $(\sqrt{R_{AP}}-\sqrt{R_P})(\sqrt{R_{AP}}+\sqrt{R_P})$. One factor cancels:

$$\Delta V_{\max}=V_s\,\frac{\sqrt{R_{AP}}-\sqrt{R_P}}{\sqrt{R_{AP}}+\sqrt{R_P}}.$$

## How flat the maximum is

Ratios of resistance matter here, so logarithms are natural variables. Write

$$R_P=R_0e^{-d},\qquad R_{AP}=R_0e^{d},\qquad R_L=R_0e^{u}.$$

Thus $d=\tfrac12\ln(R_{AP}/R_P)$ measures the contrast, and $u$ measures the error in the load. The three combinations in the swing become

$$R_{AP}-R_P=2R_0\sinh d,\qquad R_P+R_{AP}=2R_0\cosh d,$$

$$R_L+R_0^2/R_L=R_0(e^u+e^{-u})=2R_0\cosh u.$$

The common factor $2R_0$ cancels, so

$$\Delta V=V_s\,\frac{\sinh d}{\cosh d+\cosh u}.$$

Since $\cosh u$ is even, a load too large by some factor gives the same swing as one too small by that factor. At $u=0$, the identities $\sinh d=2\sinh(d/2)\cosh(d/2)$ and $1+\cosh d=2\cosh^2(d/2)$ give

$$\Delta V_{\max}=V_s\tanh(d/2).$$

For weak contrast, let $T=(R_{AP}-R_P)/R_P\ll1$. Then $d=\tfrac12\ln(1+T)\approx T/2$, and the largest swing is about $V_sT/4$. For very strong contrast it approaches $V_s$.

The fraction of the largest swing that remains with a wrong load is

$$\frac{\Delta V}{\Delta V_{\max}}=\frac{1+\cosh d}{\cosh u+\cosh d}.$$

For small $u$, $\cosh u\approx1+u^2/2$, so the fractional loss is approximately $u^2/[2(1+\cosh d)]$. It is second order in the error, so a small error in the load costs little swing. It does shift both output levels, which matters when they are compared with a fixed reference, as shown below.

## A memory junction in numbers

The following values are rough typical ones for a CoFeB/MgO/CoFeB memory junction: diameter 50 nm, barrier thickness 1 nm, resistance-area product 10 Ω µm², contrast $T=150\,\%$, supply 200 mV and temperature 300 K.

The area is $\pi(50\ \text{nm})^2/4=1963$ nm², and dividing the resistance-area product by it gives $R_P=5.093$ kΩ. The other state has $R_{AP}=(1+1.5)R_P=12.732$ kΩ. The best load is

$$R_L=\sqrt{5.093\times12.732}\ \text{kΩ}=8.053\ \text{kΩ}.$$

The two outputs are

$$V_P=200\,\frac{5.093}{5.093+8.053}\ \text{mV}\approx77.5\ \text{mV},$$

$$V_{AP}=200\,\frac{12.732}{12.732+8.053}\ \text{mV}\approx122.5\ \text{mV}.$$

The swing is 45.0 mV, or 22.5 % of the supply. Although one resistance is 2.5 times the other, less than a quarter of the supply appears as signal.

For the penalty of a wrong load, $\cosh d=(R_P+R_{AP})/(2R_0)=17.825/16.106=1.107$. A factor of 2 in the load gives $\cosh u=(2+1/2)/2=1.25$, so the swing kept is $2.107/2.357=89.4\,\%$. A factor of 10 gives $\cosh u=5.05$ and leaves 34.2 %.

## The reference voltage and resistance spread

At the best load, $R_L=R_0$ and the outputs are

$$V_P=\frac{V_s e^{-d}}{e^{-d}+1}=\frac{V_s}{1+e^d},\qquad V_{AP}=\frac{V_s e^d}{1+e^d}.$$

Their sum is $V_s$. A comparator reference midway between them is therefore $V_s/2$, here 100 mV.

The outputs depend only on the ratio $R/R_L$, so a load error moves both in the same direction relative to this reference. If the load is too large by the factor $e^d=1.58$, the antiparallel output falls to the reference. If it is too small by that factor, the parallel output rises to it. With a fixed reference, the load must therefore be controlled more tightly than the flat maximum of the swing suggests.

Junctions in an array differ slightly. For a small fractional change in $R$ at fixed load and supply,

$$\frac{dV_J}{d\ln R}=R\frac{dV_J}{dR}=V_s\frac{RR_L}{(R+R_L)^2}=\frac{V_J(V_s-V_J)}{V_s}.$$

The last form follows because $V_J/V_s=R/(R+R_L)$ and $(V_s-V_J)/V_s=R_L/(R+R_L)$. At the best load, $V_s-V_P=V_{AP}$, so both states have the same sensitivity, $V_PV_{AP}/V_s$.

In the example this is $77.5\times122.5/200=47.5$ mV per unit of $\ln R$. A rough standard deviation of 5 % in resistance shifts the output by 2.37 mV. Half the swing, 22.5 mV, is 9.5 such shifts. This is a linear estimate. In the full circuit, a parallel junction reaches the 100 mV reference when its resistance has risen to $R_L$, a change of $d=0.458$ in $\ln R$. That is 9.2 steps of 0.05, and an antiparallel junction reaches the reference after an equal fall in $\ln R$. The linear estimate is thus slightly optimistic if the 5 % is a standard deviation of $\ln R$. If it is instead a standard deviation of $R$ itself, relative to the mean of each state, the antiparallel state is the weaker one. It reaches the reference when $R$ has fallen by $1-e^{-d}=36.8\,\%$, which is only 7.4 standard deviations. All these figures assume an accurate reference and identical loads.

## Why the supply must be fixed

Suppose instead that the supply is raised along with the load, so that the antiparallel junction stays at a chosen voltage $V_c$. The divider then requires

$$V_s=V_c\frac{R_{AP}+R_L}{R_{AP}}.$$

Inserting this in the swing cancels the factor $R_{AP}+R_L$:

$$\Delta V=V_c\,\frac{R_{AP}-R_P}{R_{AP}}\,\frac{R_L}{R_P+R_L}.$$

The last fraction equals $1-R_P/(R_P+R_L)$, which rises steadily with $R_L$. There is no finite best load. The swing approaches $V_c(1-R_P/R_{AP})$ as the supply and load together come to act as a current source. With $V_c$ held at the 122.5 mV of the example, the limit is $122.5(1-1/2.5)=73.5$ mV. The price is a supply voltage that grows without bound.

The geometric mean is thus the answer for a limited supply when the load is a linear resistor. A transistor used as the load is not covered by the proof. In saturation it acts nearly as a current source at a finite supply, and it can give a larger swing than any resistor from the same supply. When the limit is the voltage that the junction may bear, a larger load with a larger supply gives more signal.

## An access transistor in the sensed branch

A memory cell usually contains a transistor that selects the junction. Treat it as a fixed resistance $R_T$. If the output is taken across junction and transistor together, the circuit sees states $R_P+R_T$ and $R_{AP}+R_T$. The proof applies to these two resistances without change:

$$R_L=\sqrt{(R_P+R_T)(R_{AP}+R_T)}.$$

The difference between the states is unchanged, but their ratio is smaller. The largest swing depends on that ratio, so it falls. For a rough $R_T=2$ kΩ, the best load is $\sqrt{7.093\times14.732}=10.222$ kΩ and the swing is 36.15 mV, about 20 % below the ideal 45.03 mV. Keeping the old load of 8.053 kΩ gives 35.65 mV. Most of the loss comes from the transistor itself, and little of it can be recovered by adjusting the load. The old load does, however, put the midpoint of the two outputs at 111.5 mV, so a reference left at 100 mV would lie only 6.3 mV above the parallel output. The new best load brings the midpoint back to 100 mV.

If the output is taken directly across the junction, the transistor belongs to the load. If $R_T<R_0$, the choice $R_L=R_0-R_T$ makes the total series resistance equal to $R_0$ and restores the ideal swing. The same holds for internal resistance of the supply.

## When the resistance depends on voltage

In a real tunnel junction the contrast falls with bias. A simple model leaves $R_P$ constant and takes

$$R_{AP}(V)=R_P\left[1+\frac{T_0}{1+(V/V_h)^2}\right],$$

where $T_0$ is the contrast at zero bias and $V_h$ is the voltage at which it has halved. The antiparallel output must now satisfy

$$\frac{V_s-V}{R_L}=\frac{V}{R_{AP}(V)}.$$

The left side falls with $V$. The right side rises, since $R_{AP}(V)$ decreases. There is therefore one solution, found numerically.

With a rough $V_h=500$ mV, the best load moves from 8.053 to 8.394 kΩ, up by about 4 %. This may look odd, because $R_{AP}$ has dropped to 12.323 kΩ, and the geometric mean with that value frozen is 7.922 kΩ, which is lower. The frozen value misses the fact that a larger load lowers the junction voltage and so preserves contrast.

A first-order estimate shows which effect wins. Let $a=V_{AP}/V_s$ in the ohmic circuit. For $V\ll V_h$, the bracket in the model loses $T_0(V/V_h)^2$, so

$$\delta\ln R_{AP}\approx-\frac{R_PT_0}{R_{AP}}\left(\frac{aV_s}{V_h}\right)^2,$$

where $R_{AP}$ on the right is the zero-bias value. Multiplying by the sensitivity $V_sa(1-a)$ gives the change in swing:

$$\delta(\Delta V)\approx-C\,a^3(1-a),\qquad C=V_s\frac{R_PT_0}{R_{AP}}\left(\frac{V_s}{V_h}\right)^2 .$$

The derivative of $a^3(1-a)$ is $a^2(3-4a)$, which is positive for $a<3/4$. In that range, a smaller $a$, and hence a larger load, reduces the loss. The ohmic swing is stationary at $R_0$, so this slope decides the direction of a small shift. Here $a=0.613$, and the optimum moves up.

The estimate gives $C=200\times0.6\times0.16=19.2$ mV and a loss of about 1.7 mV. The self-consistent calculation at the old load gives 43.42 mV, a loss of 1.6 mV. Moving to the new best load raises the swing only to 43.44 mV, as expected of a flat maximum.

## Electrical noise

Electrons cross the barrier forward at rate $\Gamma_f$ and backward at rate $\Gamma_b$. Take the crossings as independent random events, which is appropriate when an electron reaching the barrier has only a small chance of crossing it. In a time $\tau$, a process of rate $\Gamma$ has count variance $\Gamma\tau$, so the averaged current has variance $e^2\Gamma/\tau$. Averaging over $\tau$ passes a noise bandwidth $1/(2\tau)$, so the noise density per unit positive frequency is $2e^2\Gamma$. The two directions add in the noise and subtract in the current:

$$S_I=2e^2(\Gamma_f+\Gamma_b),\qquad I=e(\Gamma_f-\Gamma_b).$$

A crossing needs a filled state on one side and an empty one on the other. We take the barrier to transmit equally well in both directions at a given energy, so that only the occupations distinguish the two rates. Let $f(E)=1/(e^{E/kT}+1)$, and let the second electrode have occupation $f(E+eV)$. Since $f/(1-f)=e^{-E/kT}$, the ratio of forward to backward rates at each energy is

$$\frac{f(E)[1-f(E+eV)]}{f(E+eV)[1-f(E)]}=e^{-E/kT}e^{(E+eV)/kT}=e^{eV/kT}.$$

It does not depend on $E$, so $\Gamma_f/\Gamma_b=e^{eV/kT}$ as well. Therefore

$$S_I=2eI\,\frac{e^{eV/kT}+1}{e^{eV/kT}-1}=2eI\coth\frac{eV}{2kT}.$$

In atomic units $e=1$. At small voltage, $\coth x\approx1/x$ gives the thermal value $4kT/R$. At large voltage the result is the shot noise $2eI$.

The load adds thermal current noise $4kT/R_L$. For fluctuations the ideal supply is a fixed potential, so both noise currents see junction and load in parallel. With $R_\parallel=RR_L/(R+R_L)$ and bandwidth $B$,

$$v_{\text{rms}}=R_\parallel\sqrt{B\left(2eI\coth\frac{eV_J}{2kT}+\frac{4kT}{R_L}\right)}.$$

For $B=100$ MHz this gives 0.085 mV in the parallel state and 0.112 mV in the antiparallel state. Half the swing is about 200 times the larger value. Amplifier noise, magnetic fluctuations and low-frequency resistance noise are left out.

## The model beside a real memory cell

Three departures from the ideal circuit are compared here. With the output taken across junction and transistor together, the access transistor costs the most swing, about 20 %. Bias dependence costs about 4 %. Hot operation near 360 K, represented by a rough drop in contrast to 135 % at unchanged $R_P$, lowers the swing at the old load to 42.07 mV, about 7 % below ideal. With all three together, the best load is 10.326 kΩ and the swing 32.66 mV, about 27 % below ideal. The ideal-circuit load would still give 32.18 mV.

The supply is kept low to protect the junction and its stored bit. The largest barrier field is 122.5 mV across 1 nm, or 1.23 MV/cm, against a rough breakdown field of 10 MV/cm. The largest read current is $77.5\ \text{mV}/5.093\ \text{kΩ}=15.2$ µA. Over the junction area this is 0.77 MA/cm², about a quarter of a rough switching density of 3 MA/cm². That ratio does not give the probability of an accidental reversal, since thermal agitation can assist switching below the threshold. In the ohmic circuit, raising the supply increases the swing, the field and the read current in the same proportion. With the bias-dependent contrast described above, the swing grows by less than that.

The numerical output below gives the inputs and the main results.

## Computed results

```
INPUTS (rough typical values)
junction diameter: 50 nm
barrier thickness: 1.0 nm
resistance-area product: 10 ohm um2
zero-bias contrast: 150 %
supply: 200 mV
temperature: 300 K
IDEAL CIRCUIT
junction area: 1963 nm2
R_P: 5.093 kohm
R_AP: 12.732 kohm
best load: 8.053 kohm
d: 0.4581
output in P: 77.49 mV
output in AP: 122.51 mV
largest swing: 45.03 mV
swing / supply: 0.2251
swing kept, load wrong by factor 2: 89.4 %
swing kept, load wrong by factor 10: 34.2 %
limit swing at held AP voltage: 73.51 mV
ACCESS TRANSISTOR
access resistance (rough): 2.0 kohm
best load: 10.222 kohm
swing at best load: 36.15 mV
swing at ideal-circuit load: 35.65 mV
BIAS DEPENDENCE
voltage halving contrast (rough): 500 mV
best load: 8.394 kohm
R_AP at that load: 12.323 kohm
mean with that R_AP frozen: 7.922 kohm
swing at best load: 43.441 mV
swing at ideal-circuit load: 43.424 mV
HOT OPERATION AND COMBINED EFFECTS
hot contrast, near 360 K (rough): 135 %
hot swing at ideal-circuit load: 42.07 mV
all three effects, best load: 10.326 kohm
all three, swing at best load: 32.66 mV
all three, swing at ideal load: 32.18 mV
SPREAD, NOISE AND STRESS (ideal circuit)
resistance spread, one sigma (rough): 5 %
output shift per sigma: 2.37 mV
half swing / shift per sigma: 9.5
noise bandwidth: 100 MHz
rms noise in P: 0.085 mV
rms noise in AP: 0.112 mV
largest barrier field: 1.23 MV/cm
breakdown field (rough): 10 MV/cm
largest read current: 15.21 uA
read current density: 0.77 MA/cm2
switching density (rough): 3 MA/cm2
```
